# The Best Bit-Line Capacitance for Nondestructive Capacitive Reading

## A special case: two nearly equal states

A capacitor \(C\) joins a driven line to a floating bit line of capacitance \(C_B\) to ground. When the driven line steps from 0 to \(V\), the bit line rises by the fraction \(f=C/(C+C_B)\) of the step. Suppose that the memory state changes \(C\) by a small amount \(\delta C\). The bit-line voltage then changes by

\[
\delta v=V\,\frac{df}{dC}\,\delta C
=V\,\frac{(C+C_B)-C}{(C+C_B)^2}\,\delta C
=V\,\frac{C_B}{(C+C_B)^2}\,\delta C .
\]

Since \(1-f=C_B/(C+C_B)\), this is

\[
\delta v=V\,f(1-f)\,\frac{\delta C}{C}.
\]

The product \(f(1-f)=\tfrac14-(f-\tfrac12)^2\) is largest at \(f=\tfrac12\), which means \(C_B=C\). A very large bit line hardly moves in either state. A very small one follows the driven line almost fully in either state. The states are best told apart between these extremes. For two states that differ by a finite amount, the geometric mean of their capacitances takes the place of \(C\) in the condition \(C_B=C\).

## Setting and assumptions

The cell is a ferroelectric capacitor between a plate line and a bit line. Its polarization state gives it the small-signal capacitance \(C_1\) or \(C_2\), with \(C_1>C_2>0\). Both lines are first set to 0 V. The bit line is then disconnected, and the plate line steps to \(V>0\). The following is assumed.

1. The cell is linear over the read step and does not switch. The values \(C_1\) and \(C_2\) apply at the read bias and on the time scale of the read, and include any fixed capacitance in parallel with the cell.
2. \(C_B\) is the same for both states and can be varied independently of \(C_1\), \(C_2\) and \(V\).
3. Leakage during the read is negligible.
4. The signal is the difference of the two settled bit-line voltages, \(S=v_1-v_2\), and \(V\) is held fixed while \(C_B\) varies.

The cell may hold a large remanent charge before the read. Charges below are changes from that starting condition, so the remanent charge drops out.

## Lemma 1: the divider

**Statement.** In state \(i\) the bit line settles at

\[
v_i=V\,\frac{C_i}{C_i+C_B}.
\]

**Proof.** The voltage across the cell is \(V-v_i\), so the charge that has passed through it is \(C_i(V-v_i)\). The floating bit line has no other source of charge, so this equals the charge \(C_Bv_i\) on its capacitance to ground:

\[
C_i(V-v_i)=C_Bv_i
\quad\Longrightarrow\quad
C_iV=(C_i+C_B)v_i .
\]

Division by \(C_i+C_B\) gives the result. ∎

A series resistance \(R\) does not alter this level. If \(q\) is the charge that has passed, the voltages around the circuit obey

\[
R\frac{dq}{dt}+\frac{q}{C_i}+\frac{q}{C_B}=V,\qquad q(0)=0 .
\]

With \(C_s=C_iC_B/(C_i+C_B)\), the solution is \(q=VC_s(1-e^{-t/RC_s})\). At long times \(q/C_B\) tends to \(VC_i/(C_i+C_B)\), as before. The resistance sets the time constant \(RC_s\) of the approach.

## Lemma 2: the signal

**Statement.**

\[
S=\frac{V(C_1-C_2)}{C_1+C_2+C_B+C_1C_2/C_B}.
\]

**Proof.** Subtract the two levels and use a common denominator:

\[
S=V\,\frac{C_1(C_2+C_B)-C_2(C_1+C_B)}{(C_1+C_B)(C_2+C_B)} .
\]

The products \(C_1C_2\) in the numerator cancel, which leaves

\[
S=V\,\frac{C_B(C_1-C_2)}{(C_1+C_B)(C_2+C_B)} .
\]

The denominator expands to \(C_1C_2+C_B(C_1+C_2)+C_B^2\). Dividing numerator and denominator by \(C_B\) gives the stated form. ∎

## Theorem

Under assumptions 1 to 4, \(S\) has a single maximum over \(C_B>0\), at

\[
C_B=C_m\equiv\sqrt{C_1C_2},
\]

and its value there is

\[
S_{\max}=V\,\frac{\sqrt{C_1}-\sqrt{C_2}}{\sqrt{C_1}+\sqrt{C_2}}
=V\tanh\!\left[\tfrac14\ln\frac{C_1}{C_2}\right].
\]

**Proof.** In Lemma 2 the numerator is positive and independent of \(C_B\). The signal is therefore largest where the denominator is smallest. Its variable part can be written as

\[
C_B+\frac{C_m^2}{C_B}
=\left(\sqrt{C_B}-\frac{C_m}{\sqrt{C_B}}\right)^2+2C_m ,
\]

because the cross term of the square is \(-2C_m\). The square is never negative, and it vanishes only if \(C_B=C_m\). This proves the position and its uniqueness.

At this point the denominator is

\[
C_1+C_2+2\sqrt{C_1C_2}=(\sqrt{C_1}+\sqrt{C_2})^2 .
\]

The numerator contains \(C_1-C_2=(\sqrt{C_1}-\sqrt{C_2})(\sqrt{C_1}+\sqrt{C_2})\). One common factor cancels and gives the first form of \(S_{\max}\). For the second, put \(L=\ln(C_1/C_2)\), so that \(\sqrt{C_1/C_2}=e^{L/2}\). Then

\[
\frac{S_{\max}}{V}=\frac{e^{L/2}-1}{e^{L/2}+1}
=\frac{e^{L/4}-e^{-L/4}}{e^{L/4}+e^{-L/4}}
=\tanh\frac L4 ,
\]

where the middle step multiplies numerator and denominator by \(e^{-L/4}\). ∎

The derivative also shows how the signal behaves on each side. From the product form in Lemma 2,

\[
\frac{dS}{dC_B}=V(C_1-C_2)\,
\frac{(C_1+C_B)(C_2+C_B)-C_B(C_1+C_2+2C_B)}{(C_1+C_B)^2(C_2+C_B)^2},
\]

and the upper line reduces to \(C_1C_2-C_B^2\). The signal rises below \(C_m\) and falls above it.

**The reference level.** At the optimum, \(C_1+C_m=\sqrt{C_1}(\sqrt{C_1}+\sqrt{C_2})\), and likewise for \(C_2\). Hence

\[
v_1=\frac{V\sqrt{C_1}}{\sqrt{C_1}+\sqrt{C_2}},\qquad
v_2=\frac{V\sqrt{C_2}}{\sqrt{C_1}+\sqrt{C_2}},\qquad v_1+v_2=V .
\]

The two levels lie symmetrically about \(V/2\), so a reference midway between them is half the read step.

**Limits.** If \(C_1\to C_2\), the optimum tends to the common value found in the special case, and the signal tends to zero. If \(C_2\to0\), the optimum moves towards \(C_B=0\) and \(S_{\max}\) approaches \(V\). For \(C_2=0\) itself, \(S=VC_1/(C_1+C_B)\) has no maximum at positive \(C_B\).

## Corollary: the cost of a wrong bit line

Let \(x=C_B/C_m\) and \(r=\sqrt{C_1/C_2}\). Then \((C_1+C_2)/C_m=r+1/r\). Dividing the denominator in Lemma 2 by its value at \(x=1\), and inverting, gives

\[
\frac{S}{S_{\max}}=\frac{2+r+1/r}{x+1/x+r+1/r}.
\]

This is unchanged when \(x\) is replaced by \(1/x\): a bit line too large by some factor costs as much signal as one too small by the same factor. For \(C_B\gg C_1,C_2\), Lemma 2 reduces to \(S\simeq V(C_1-C_2)/C_B\).

In an array, \(C_B\) may be given and the cell area \(A\) free. If \(C_i=c_iA\), with fixed capacitances per area \(c_i\), then \(S\) depends on \(A\) and \(C_B\) through \(A/C_B\) alone. The same maximum is reached at

\[
A=\frac{C_B}{\sqrt{c_1c_2}} .
\]

## Remark: two criteria with different answers

**Charge.** The difference in charge delivered to the bit line is

\[
C_BS=\frac{V(C_1-C_2)}{(1+C_1/C_B)(1+C_2/C_B)} .
\]

Both factors below the line fall as \(C_B\) grows, so this difference rises steadily towards \(V(C_1-C_2)\). A circuit that senses charge, by holding the bit line at nearly constant voltage, is not governed by the theorem.

**A limit on cell voltage.** The voltage across the cell is \(V-v_i=VC_B/(C_i+C_B)\), which is larger in state 2. Suppose that it may not exceed \(U\), and that \(V\) is readjusted for each \(C_B\) to reach this limit. Then

\[
V=U\,\frac{C_2+C_B}{C_B}=U\left(1+\frac{C_2}{C_B}\right).
\]

Inserting this in the product form of \(S\) cancels both \(C_B\) and \(C_2+C_B\):

\[
S=U\,\frac{C_1-C_2}{C_1+C_B}.
\]

The signal now falls steadily with \(C_B\). A smaller bit line is better, at the price of a larger plate step.

If the step is also limited, to \(V_{\max}>U\), the two regimes meet where \(U(1+C_2/C_B)=V_{\max}\), that is, at \(C_B^*=UC_2/(V_{\max}-U)\). Below \(C_B^*\) the step limit acts and the theorem applies. Above it the cell limit acts and the signal falls. The best choice is therefore the smaller of \(C_m\) and \(C_B^*\).

## Remark: noise and cell spread

The largest voltage difference is the right aim when the competing error, such as a fixed comparator offset, does not depend on \(C_B\). Two other errors do depend on it.

Opening the reset switch freezes a thermal voltage on the bit line. With the plate grounded, the energy of a fluctuation \(u\) is \(\tfrac12(C+C_B)u^2\), whose thermal mean is \(\tfrac12k_BT\). Hence

\[
\sigma_T=\sqrt{\frac{k_BT}{C+C_B}} .
\]

For nearly equal states, \(S\propto C_B/(C+C_B)^2\), and therefore \(S/\sigma_T\propto C_B(C+C_B)^{-3/2}\). Setting its logarithmic derivative to zero gives

\[
\frac1{C_B}-\frac{3}{2(C+C_B)}=0
\quad\Longrightarrow\quad C_B=2C .
\]

If reset noise alone limits the read and the two states are nearly equal, the best bit line is about twice as large as the theorem says. For strongly different states the factor is larger: against the summed noise of the two states it is about 2.7 at \(C_1/C_2=10\) and 6.5 at \(C_1/C_2=100\).

Cells also differ from one another. A small relative spread \(s\) in capacitance produces the voltage spread

\[
\sigma_i=\frac{dv_i}{dC_i}\,sC_i=\frac{sVC_iC_B}{(C_i+C_B)^2},
\]

which peaks at \(C_B=C_i\), close to the peak of the signal. With \((C_i+C_m)^2=C_i(\sqrt{C_1}+\sqrt{C_2})^2\), the ratio at the optimum is

\[
\frac{S}{\sigma_1+\sigma_2}=\frac{C_1-C_2}{2sC_m}.
\]

For a very large bit line, \(\sigma_i\to sVC_i/C_B\), and the ratio tends to \((C_1-C_2)/[s(C_1+C_2)]\). The two values differ by the ratio of the arithmetic to the geometric mean of \(C_1\) and \(C_2\), which is near one for similar states. For such states, choosing \(C_m\) instead of a very large bit line gives little protection against cell spread. For strongly different states the gain can be considerable.

## Worked example: a hafnium-zirconium oxide cell

Take a ferroelectric film 10 nm thick with area 0.25 µm² and relative permittivities 36 and 30 in its two states. The permittivities are rough typical values, not a fit to a device. An ideal symmetric film gives no signal in the linear model: reversing both polarization and voltage leaves its capacitance unchanged, so its two states have equal capacitances at zero voltage. Only the field dependence of the capacitance over a finite step would tell them apart. Here an internal bias field, taken as 0.3 MV/cm, breaks the symmetry. It opposes the polarization of state 1.

The parallel-plate formula \(C_i=\epsilon_0\epsilon_iA/d\) gives \(C_1=7.969\) fF and \(C_2=6.641\) fF. Hence

\[
C_m=\sqrt{7.969\times6.641}\ \text{fF}=7.27\ \text{fF}.
\]

For a step of 0.30 V,

\[
S_{\max}=300\ \text{mV}\times
\frac{7.969-6.641}{7.969+6.641+2(7.274)}=13.7\ \text{mV}.
\]

The levels are 156.8 and 143.2 mV, symmetric about 150 mV. A numerical search over \(C_B\), with the charge balance solved afresh at each value, gives the same optimum, 7.274 fF, and the same signal, 13.66 mV.

Doubling \(C_B\) leaves 12.1 mV, or 89 % of the maximum. A 60 fF bit line has \(x=60/7.274=8.25\), and with \(r=\sqrt{36/30}\) and \(r+1/r=2.008\),

\[
\frac{S}{S_{\max}}=\frac{4.008}{8.25+0.12+2.008}=0.386 ,
\]

which leaves 5.3 mV. Enlarging the cell area to 2.06 µm² restores 13.7 mV on this line.

With the cell voltage limited to 0.15 V instead, and the step readjusted, the signal is 20.4 mV at 1.82 fF, 13.1 mV at 7.27 fF and 2.9 mV at 60 fF. The first of these needs a step of 0.70 V.

## The example beside real devices

A thickness near 10 nm and a permittivity near 30 are ordinary for ferroelectric hafnia films. Bit lines of tens of femtofarads are common in arrays, so the optimum of 7.27 fF belongs to a short line. The area that suits 60 fF is large for a dense planar memory. The design rule \(C_B=C_m\) holds for a linear cell read by voltage sensing at a fixed step, when the other errors do not depend on \(C_B\).

The assumption of linearity is broken by real films. Let the incremental capacitance be \(C_i(1+\kappa_iv)\), where \(v\) is the cell voltage, with an assumed \(|\kappa_i|=0.2\) per volt and opposite signs in the two states. Integration gives the charge \(C_i(v+\kappa_iv^2/2)\), so at \(v\simeq0.15\) V each effective capacitance shifts by about 1.5 %. The shifts are opposite and add up to \(0.015\times14.61=0.22\) fF, about 16 % of the difference of 1.33 fF. The full solution, with \(C_B\) optimized again, agrees in size:

- A pulse towards switching state 1 raises the signal to 16.0 mV and moves the best \(C_B\) to 8.4 fF.
- The opposite pulse lowers the signal to 11.5 mV and moves the best \(C_B\) to 6.0 fF.

The optimum moves because a larger \(C_B\) puts more voltage across the cell, which increases the contrast for the first polarity and reduces it for the second. The assumed slope is on the low side for this example: if the bias of 0.3 MV/cm produced the permittivities 36 and 30 by a linear variation with field, the slopes would be 0.28 and 0.33 per volt, and the two results would become 17.3 mV at 8.8 fF and 10.5 mV at 5.3 fF.

Capacitances measured slowly may overstate the contrast in a 10 ns read. If \(C_1\) loses half its excess over \(C_2\), the signal at \(C_B=7.27\) fF drops to 7.1 mV. This is slightly more than half of 13.7 mV, because \(v(C)\) rises less steeply at larger \(C\).

A 2 % spread between cells gives a voltage spread of 1.5 mV in state 1. The ratio \(S/(\sigma_1+\sigma_2)\) is 4.56 at the optimum and 4.55 at 60 fF, where \(V\) and the cell are the same. Reset noise at 85 °C is 0.57 mV. Against this noise alone the best line is 14.6 fF, but the ratio of signal to summed noise improves only from 11.7 to 12.8.

Series resistance, leakage and breakdown matter little here for a read lasting nanoseconds. A 10 kΩ series resistance gives a time constant of 38 ps, and the signal is within 1 % of its final value after about 240 ps. The resistance also adds its own thermal noise to the frozen reset noise: the instantaneous bit-line noise is \(\sqrt{k_BT/C_B}=0.82\) mV, which falls to 0.59 mV when averaged over 1 ns and to 0.57 mV over 10 ns. A sense circuit fast enough to see the instantaneous noise would have its noise optimum near \(3C_m\) instead of \(2C_m\). An assumed bit-line leakage of 10 pA shifts the level by 7 µV in 10 ns, and film leakage of \(10^{-7}\) A/cm² by 0.2 nV. The read field on state 1 is 0.14 MV/cm, far below a rough breakdown field of 4 MV/cm.

Slow switching is a more serious limit to the word "nondestructive". Take a rough Merz law, with switching time \(\tau=t_0\exp(E_a/E)\), \(t_0=1\) ns and \(E_a=12\) MV/cm, and let the pulse add to the internal bias in state 1. The total field is \(0.300+0.143=0.443\) MV/cm. If the switched fraction after \(n\) reads of length \(t_r\) is \(1-e^{-nt_r/\tau}\), it reaches 1 % at

\[
n=-\ln(0.99)\,\frac{\tau}{t_r}\simeq6\times10^{8}.
\]

On the 60 fF line the read field rises to 0.265 MV/cm and the number falls to about \(2\times10^6\). At fixed step, then, the oversized line gives both a smaller signal and a stronger disturbance.

These counts depend exponentially on rough inputs and do not fix even the order of magnitude: changing \(E_a\) from 10 to 14 MV/cm moves the first count from \(6\times10^6\) to \(5\times10^{10}\). Only the trend with \(C_B\) is robust. The law also makes state 1 decay without any reads: \(\tau=2.4\times10^8\) s at rest, so 1 % is lost after \(0.01\times2.4\times10^8\) s, about a month (under an hour for \(E_a=10\) MV/cm, about 60 years for 14 MV/cm). The read counts above omit this decay between reads; at one read per second it lowers the first count to about \(2\times10^6\). A real film has a distribution of activation fields, and its weakest regions switch earlier than this single-field estimate says.

The opposite pulse avoids the added stress in this model. It lowers the net field against state 1, and in state 2 its field, about 0.16 MV/cm at \(C_B=7.27\) fF and less on a smaller bit line, stays below the internal bias that supports that state. The price is the smaller signal of 11.5 mV found above. The full set of values is in the numerical output.

## Numbers as computed

```
film thickness 10 nm, area 0.25 um2
relative permittivities 36 and 30
plate step V = 0.30 V
C1 = 7.969 fF, C2 = 6.641 fF
best CB, sqrt(C1 C2) = 7.274 fF
best CB, numerical search = 7.274 fF
bit-line levels at best CB: 156.83 and 143.17 mV
largest signal = 13.66 mV
largest signal, numerical search = 13.66 mV
largest signal / step = 0.0455
signal at twice best CB = 12.15 mV
  as fraction of largest = 0.889
signal at CB = 60 fF: 5.28 mV
  as fraction of largest = 0.386
best area for that bit line = 2.062 um2
signal with that area = 13.66 mV
cell-voltage limit U = 0.15 V; step and signal:
  CB best/4 = 1.82 fF: 0.698 V, 20.35 mV
  CB best = 7.27 fF: 0.287 V, 13.07 mV
  CB long line = 60.00 fF: 0.167 V, 2.93 mV
capacitance slope magnitude = 0.20 per V
pulse toward switching C1: best CB 8.35 fF, signal 15.99 mV
opposite pulse: best CB 6.01 fF, signal 11.53 mV
signal with half the contrast = 7.14 mV
relative capacitance spread = 2 %
voltage spread, C1 at best CB = 1.50 mV
signal/(sum of spreads), best CB = 4.56
signal/(sum of spreads), long line = 4.55
temperature for noise = 358.15 K
reset noise, C1 at best CB = 0.570 mV
CB best against reset noise alone = 14.58 fF
signal/(sum of noises): 11.72 at sqrt(C1 C2), 12.77 at noise optimum
read time = 10 ns, R = 10 kOhm
settling time constant = 38.0 ps
film leakage 1e-07 A/cm2: error 0.16 nV
bit-line leakage 10 pA: error 6.56 uV
read field on C1 at best CB = 0.143 MV/cm
read field on C1, long line = 0.265 MV/cm
rough breakdown field = 4 MV/cm
internal bias field = 0.3 MV/cm
Merz field 12 MV/cm, prefactor 1 ns
Merz time at rest = 2.4e+08 s
reads to 1 % switching, best CB = 5.8e+08
reads to 1 % switching, long line = 1.7e+06
```
